# Saturation fronts in plug flow over irreversibly adsorbing walls: a program that tests the result

```python
"""Saturation front in plug flow over irreversibly adsorbing walls.

Result under test, for a step inlet of density n0 into a clean, empty tube:
    gas/n0   = exp(T) / (exp(T) + exp(X) - 1)
    coverage = (exp(T) - 1) / (exp(T) + exp(X) - 1)
X = a*x, T = b*(t - x/u), a = S*k/u, b = k*n0/sigma, k = beta*vmean/4.
u flow speed, S wall area per volume, sigma sites per area, beta sticking
probability on a free site, vmean mean thermal speed of the precursor.
Far downstream the front has speed w = u/(1 + S*sigma/n0) and 10-90 %
width ln(81)/kappa with kappa = a + b/u.
The independent road is a numerical march of the original gas and site
balances in laboratory space and time. Internal units are SI.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.linalg import solve_banded

# ---------- chosen inputs: rough values for alumina deposition ----------
temperature = 473.0
torr = const.torr
total_pressure = 2.0 * torr
precursor_pressure = 0.02 * torr
u = 2.0
radius = 0.01
length = 1.0
beta = 1.0e-3
sigma = 4.0e18
molar_mass = 26.982 + 3 * (12.011 + 3 * 1.008)   # Al(CH3)3, g/mol
carrier_molar_mass = 28.014                      # N2, g/mol
carrier_diameter = 0.37e-9                       # rough hard-sphere size
precursor_diameter = 0.60e-9                     # rough hard-sphere size
attempt_rate = 1.0e13                            # rough, 1/s
short_pulse = 0.8

# ---------- derived parameters; thermal speed through atomic units ------
kT = const.k * temperature
hartree = const.physical_constants["Hartree energy"][0]
speed_au = const.physical_constants["atomic unit of velocity"][0]
mass = molar_mass * const.atomic_mass
vmean_au = np.sqrt(8 * (kT / hartree) / (np.pi * mass / const.m_e))
vmean = vmean_au * speed_au
k = beta * vmean / 4
n0 = precursor_pressure / kT
S = 2 / radius
a = S * k / u
b = k * n0 / sigma
kappa = a + b / u
storage_ratio = S * sigma / n0
w = u / (1 + storage_ratio)
width = np.log(81) / kappa

# One-sided Maxwell flux by quadrature, in units where kT = m = 1.
flux = quad(lambda v: v * np.exp(-v * v / 2) / np.sqrt(2 * np.pi),
            0, np.inf)[0]
assert abs(flux - np.sqrt(8 / np.pi) / 4) < 1e-8

# ---------- symbolic check for an arbitrary inlet dose G(s) -------------
Xs, ss = sp.symbols("X s", positive=True)
G = sp.Function("G")(ss)
den = sp.exp(Xs) + sp.exp(G) - 1
gas_sym = sp.diff(G, ss) * sp.exp(G) / den
free_sym = sp.exp(Xs) / den
assert sp.simplify(sp.diff(gas_sym, Xs) + gas_sym * free_sym) == 0
assert sp.simplify(sp.diff(free_sym, ss) + gas_sym * free_sym) == 0

# ---------- numerical march of the original balances --------------------
cells = 1280
x = np.linspace(0, 1.6, cells + 1)
dx = x[1] - x[0]
dt = dx / u            # gas moves exactly one cell per time step
steps = 3200


def march(rate, inlet, resistance=0.0, dispersion=0.0):
    """Return histories of gas/n0 and free-site fraction.

    resistance m changes the wall rate to rate*free/(1 + m*free).
    dispersion is an axial diffusion coefficient, applied implicitly.
    """
    gas_loss, site_loss = S * rate, rate * n0 / sigma
    gas = np.zeros(cells + 1)
    gas[0] = inlet(0.0)
    free = np.ones(cells + 1)
    gas_hist = np.empty((steps + 1, cells + 1))
    free_hist = np.empty_like(gas_hist)
    gas_hist[0], free_hist[0] = gas, free
    r = dispersion * dt / dx**2
    band = np.zeros((3, cells + 1))
    band[0, 2:] = -r
    band[1] = 1 + 2 * r
    band[1, 0], band[1, -1] = 1, 1 + r
    band[2, :-1] = -r
    for step in range(1, steps + 1):
        active = free / (1 + resistance * free)
        new_gas = np.empty_like(gas)
        new_gas[0] = inlet(step * dt)
        new_gas[1:] = gas[:-1] * np.exp(-gas_loss * dt * active[:-1])
        # A sharp pulse edge reaches a node exactly at the end of a step,
        # so a node with no gas at either end of the step saw none.
        seen = np.where((gas > 0) & (new_gas > 0), (gas + new_gas) / 2, 0)
        guess = free * np.exp(-site_loss * dt * seen
                              / (1 + resistance * free))
        middle = (free + guess) / 2
        new_free = free * np.exp(-site_loss * dt * seen
                                 / (1 + resistance * middle))
        new_active = new_free / (1 + resistance * new_free)
        new_gas[1:] = gas[:-1] * np.exp(
            -gas_loss * dt * (active[:-1] + new_active[1:]) / 2)
        if dispersion > 0:
            new_gas = solve_banded((1, 1), band, new_gas)
        gas, free = new_gas, new_free
        gas_hist[step], free_hist[step] = gas, free
    return gas_hist, free_hist


def place(profile, level):
    """Position where a profile that falls with x takes the given level."""
    return np.interp(level, profile[::-1], x[::-1])


def front(free_hist):
    """Late speed of half coverage and late 10-90 % coverage width."""
    first, last = 2400, 2880
    early, late = 1 - free_hist[first], 1 - free_hist[last]
    speed = (place(late, 0.5) - place(early, 0.5)) / ((last - first) * dt)
    return speed, place(late, 0.1) - place(late, 0.9)


def coverage(X, T):
    return np.expm1(T) / (np.exp(X) + np.expm1(T))


def always_on(t):
    return 1.0


# Sustained inlet: gas and coverage everywhere at several times.
gas_hist, free_hist = march(k, always_on)
step_error = 0.0
for step in (400, 1200, 2000, 3200):
    delay = step * dt - x / u
    T = b * np.clip(delay, 0, None)
    gas_formula = np.where(delay > -dt / 2,
                           np.exp(T) / (np.exp(a * x) + np.expm1(T)), 0)
    step_error = max(step_error,
                     np.max(abs(gas_hist[step] - gas_formula)),
                     np.max(abs(1 - free_hist[step] - coverage(a * x, T))))
assert step_error < 1e-3          # second-order error of the march

# Late front speed and width.
speed_num, width_num = front(free_hist)
assert abs(speed_num / w - 1) < 2e-3
assert abs(width_num / width - 1) < 2e-3

# Speed of half coverage close to the entrance, at X = 0.5.
X_near = 0.5
boost = 1 + np.exp(-X_near)
speed_near = b * boost / (a + b / u * boost)
t_near = np.log(1 + np.exp(X_near)) / b + X_near / a / u
mid = int(round(t_near / dt))
near_num = (place(1 - free_hist[mid + 10], 0.5)
            - place(1 - free_hist[mid - 10], 0.5)) / (20 * dt)
assert abs(near_num / speed_near - 1) < 1e-2
speed_entry = 2 * b / (a + 2 * b / u)

# At fixed retarded time: coverage width constant, gas width not yet.
nodes = np.arange(cells + 1)
for T_fixed in (3.0, 9.0):
    shift = int(round(T_fixed / (b * dt)))
    T_grid = shift * b * dt
    cov = 1 - free_hist[shift + nodes, nodes]
    gas = gas_hist[shift + nodes, nodes]
    cov_width = a * (place(cov, 0.1) - place(cov, 0.9))
    gas_width = a * (place(gas, 0.1) - place(gas, 0.9))
    gas_rule = np.log((1 + 9 * np.exp(T_grid)) / (1 + np.exp(T_grid) / 9))
    assert abs(cov_width / np.log(81) - 1) < 2e-3
    assert abs(gas_width / gas_rule - 1) < 2e-3
    if T_fixed == 3.0:
        gas_width_early = gas_width
        assert gas_width < 0.95 * np.log(81)

# Distance from the logistic front is at most exp(-X).
XX, TT = np.meshgrid(np.linspace(0, 15, 151), np.linspace(0, 15, 151))
logistic = 1 / (1 + np.exp(XX - TT))
gas_closed = np.exp(TT) / (np.exp(XX) + np.expm1(TT))
assert np.all(abs(coverage(XX, TT) - logistic) <= np.exp(-XX) + 1e-12)
assert np.all(abs(gas_closed - logistic) <= np.exp(-XX) + 1e-12)
del gas_hist, free_hist

# Square pulse: frozen coverage and deposited amount within the tube.
gas_hist, free_hist = march(
    k, lambda t: 1.0 if t <= short_pulse + dt / 4 else 0.0)
T_short = b * short_pulse
final_cov = 1 - free_hist[-1]
assert np.max(abs(final_cov - coverage(a * x, T_short))) < 1e-3
X_out = a * length
inside = x <= length + dx / 4
deposit_num = a * trapezoid(final_cov[inside], x[inside])


def deposited(X, T):
    return X + T - np.log(np.exp(X) + np.expm1(T))


assert abs(deposit_num / deposited(X_out, T_short) - 1) < 2e-3
exit_node = int(round(length / dx))
escaped_num = b * trapezoid(gas_hist[:, exit_node], dx=dt)
escaped = T_short - deposited(X_out, T_short)
# Sharp pulse edges cost the time quadrature up to one step of dose.
assert abs(escaped_num - escaped) < 1.5 * b * dt
del gas_hist, free_hist

# Smooth pulse: coverage depends only on the accumulated dose.
span = 1.2
gas_hist, free_hist = march(
    k, lambda t: np.sin(np.pi * t / span)**2 if t <= span else 0.0)
for step in (1200, 3200):
    delay = np.clip(step * dt - x / u, 0, span)
    dose = b * (delay / 2
                - span * np.sin(2 * np.pi * delay / span) / (4 * np.pi))
    assert np.max(abs(1 - free_hist[step] - coverage(a * x, dose))) < 1e-3
    gas_formula = (np.sin(np.pi * delay / span)**2 * np.exp(dose)
                   / (np.exp(a * x) + np.expm1(dose)))
    assert np.max(abs(gas_hist[step] - gas_formula)) < 1e-3
del gas_hist, free_hist

# Doubling the sticking probability: same speed, half the width.
speed_double, width_double = front(march(2 * k, always_on)[1])
assert abs(speed_double / w - 1) < 3e-3
assert abs(width_double / (width / 2) - 1) < 5e-3

# ---------- neglected transport, from hard-sphere kinetic theory --------
gas_density = total_pressure / kT
carrier_mass = carrier_molar_mass * const.atomic_mass
reduced_mass = mass * carrier_mass / (mass + carrier_mass)
contact = (carrier_diameter + precursor_diameter) / 2
diffusion = (3 / (8 * gas_density * contact**2)
             * np.sqrt(kT / (2 * np.pi * reduced_mass)))
# Laminar profile: flow fraction inside scaled radius r is 2r^2 - r^4.
taylor = quad(lambda r: (r**2 - r**4)**2 / r, 0, 1)[0] / 2
sherwood = 2 / quad(lambda r: (2 * r**2 - r**4)**2 / r, 0, 1)[0]
peclet = u * radius / diffusion
dispersion = diffusion * (1 + taylor * peclet**2)
delta = dispersion * kappa / (u - w)
m = k * 2 * radius / (sherwood * diffusion)


def wave_width(d):
    """Scaled 10-90 % width of the travelling wave with dispersion d."""
    root = (1 - np.sqrt(1 + 4 * d)) / (2 * d)
    small = 1e-6
    grid = np.linspace(0, -45, 45001)
    sol = solve_ivp(lambda z, y: [(y[0] + y[1] - 1) / d, y[0] * y[1]],
                    (0, -45), [small, 1 + small / root], method="LSODA",
                    t_eval=grid, rtol=1e-9, atol=1e-12)
    assert sol.success
    free, z = sol.y[1][::-1], sol.t[::-1]
    return np.interp(0.9, free, z) - np.interp(0.1, free, z)


trial = 0.02
excess = wave_width(trial) - np.log(81)
assert abs(excess / (trial * np.log(9)) - 1) < 0.05   # first-order law
width_disp = wave_width(delta) / kappa
speed_d, width_d = front(march(k, always_on, dispersion=dispersion)[1])
assert abs(speed_d / w - 1) < 5e-3
assert abs(width_d / width_disp - 1) < 5e-3
width_radial = (np.log(81) + m * np.log(9)) / kappa
speed_m, width_m = front(march(k, always_on, resistance=m)[1])
assert abs(speed_m / w - 1) < 3e-3
assert abs(width_m / width_radial - 1) < 3e-3
speed_both, width_both = front(
    march(k, always_on, resistance=m, dispersion=dispersion)[1])

viscosity = (5 / 16 * np.sqrt(np.pi * carrier_mass * kT)
             / (np.pi * carrier_diameter**2))
pressure_drop = 8 * viscosity * u * length / radius**2
free_path = kT / (np.sqrt(2) * np.pi * carrier_diameter**2
                  * total_pressure)

# ---------- pulse needed for 99 % coverage at the outlet ----------------
T_full = np.log(1 + 99 * np.exp(X_out))
full_pulse = T_full / b
assert abs(coverage(X_out, T_full) - 0.99) < 1e-10
used = deposited(X_out, T_full) / T_full
barrier = kT / const.e * np.log(attempt_rate * full_pulse / 0.01)

# ---------- output ------------------------------------------------------
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy kT: {kT / const.e:.5f} eV")
print(f"total pressure: {total_pressure / torr:.2f} Torr")
print(f"precursor pressure: {precursor_pressure / torr:.3f} Torr")
print(f"flow speed u: {100 * u:.0f} cm/s")
print(f"tube radius: {100 * radius:.1f} cm")
print(f"tube length: {100 * length:.0f} cm")
print(f"sticking probability: {beta:.4f}")
print(f"site density: {sigma * 1e-18:.1f} per nm2")
print(f"precursor molar mass: {molar_mass:.2f} g/mol")
print(f"mean thermal speed: {100 * vmean:.0f} cm/s")
print(f"wall rate constant k: {100 * k:.3f} cm/s")
print(f"inlet density n0: {n0 * 1e-6:.4e} per cm3")
print(f"wall area per volume S: {S / 100:.2f} per cm")
print(f"a: {a / 100:.5f} per cm")
print(f"b: {b:.4f} per s")
print(f"kappa: {kappa / 100:.5f} per cm")
print(f"site-to-gas ratio S*sigma/n0: {storage_ratio:.4f}")
print(f"front speed w, formula: {100 * w:.2f} cm/s")
print(f"front speed w: {w / speed_au:.4e} atomic units")
print(f"front speed, march: {100 * speed_num:.2f} cm/s")
print(f"speed if gas storage ignored: {100 * u / storage_ratio:.2f} cm/s")
print(f"half-coverage speed at entrance: {100 * speed_entry:.2f} cm/s")
print(f"half-coverage speed at X=0.5: {100 * speed_near:.2f} cm/s")
print(f"10-90 % width, formula: {100 * width:.2f} cm")
print(f"10-90 % width, march: {100 * width_num:.2f} cm")
print(f"doubled sticking, speed: {100 * speed_double:.2f} cm/s")
print(f"doubled sticking, width: {100 * width_double:.2f} cm")
print(f"scaled gas width at T=3, march: {gas_width_early:.3f}")
print(f"scaled limiting width ln81: {np.log(81):.3f}")
print(f"largest error, march vs formula: {step_error:.1e}")
print(f"short pulse: {short_pulse:.2f} s, dose T = {T_short:.3f}")
for spot in (0.0, 0.25, 0.5, 0.75, 1.0):
    print(f"coverage after it at {100 * spot:.0f} cm: "
          f"{coverage(a * spot, T_short):.4f}")
print(f"scaled tube length X: {X_out:.3f}")
print(f"dose T for 99 % at outlet: {T_full:.3f}")
print(f"pulse for 99 % at outlet: {full_pulse:.3f} s")
print(f"precursor used in that pulse: {100 * used:.1f} %")
print(f"diffusion coefficient: {1e4 * diffusion:.1f} cm2/s")
print(f"Peclet number u*R/D: {peclet:.2f}")
print(f"axial dispersion: {1e4 * dispersion:.1f} cm2/s")
print(f"dispersion parameter delta: {delta:.4f}")
print(f"width with dispersion: {100 * width_disp:.2f} cm")
print(f"Sherwood number: {sherwood:.3f}")
print(f"radial supply parameter m: {m:.4f}")
print(f"width with radial supply: {100 * width_radial:.2f} cm")
print(f"width with both, march: {100 * width_both:.2f} cm")
print(f"speed with both, march: {100 * speed_both:.2f} cm/s")
print(f"pressure drop: {100 * pressure_drop / total_pressure:.2f} %")
print(f"precursor share of gas: "
      f"{100 * precursor_pressure / total_pressure:.2f} %")
print(f"mean free path / radius: {free_path / radius:.4f}")
print(f"attempt rate for desorption: {attempt_rate:.0e} per s")
print(f"barrier for 1 % loss in full-pulse time without precursor: {barrier:.3f} eV")
print("every check passed")
```

Printed output:

```
temperature: 473 K
thermal energy kT: 0.04076 eV
total pressure: 2.00 Torr
precursor pressure: 0.020 Torr
flow speed u: 200 cm/s
tube radius: 1.0 cm
tube length: 100 cm
sticking probability: 0.0010
site density: 4.0 per nm2
precursor molar mass: 72.09 g/mol
mean thermal speed: 37273 cm/s
wall rate constant k: 9.318 cm/s
inlet density n0: 4.0831e+14 per cm3
wall area per volume S: 2.00 per cm
a: 0.09318 per cm
b: 9.5117 per s
kappa: 0.14074 per cm
site-to-gas ratio S*sigma/n0: 1.9593
front speed w, formula: 67.58 cm/s
front speed w: 3.0893e-07 atomic units
front speed, march: 67.59 cm/s
speed if gas storage ignored: 102.08 cm/s
half-coverage speed at entrance: 101.03 cm/s
half-coverage speed at X=0.5: 90.11 cm/s
10-90 % width, formula: 31.22 cm
10-90 % width, march: 31.22 cm
doubled sticking, speed: 67.58 cm/s
doubled sticking, width: 15.61 cm
scaled gas width at T=3, march: 4.030
scaled limiting width ln81: 4.394
largest error, march vs formula: 1.5e-05
short pulse: 0.80 s, dose T = 7.609
coverage after it at 0 cm: 0.9995
coverage after it at 25 cm: 0.9949
coverage after it at 50 cm: 0.9503
coverage after it at 75 cm: 0.6503
coverage after it at 100 cm: 0.1533
scaled tube length X: 9.318
dose T for 99 % at outlet: 13.913
pulse for 99 % at outlet: 1.463 s
precursor used in that pulse: 66.9 %
diffusion coefficient: 68.8 cm2/s
Peclet number u*R/D: 2.91
axial dispersion: 80.9 cm2/s
dispersion parameter delta: 0.0860
width with dispersion: 32.54 cm
Sherwood number: 4.364
radial supply parameter m: 0.0621
width with radial supply: 32.19 cm
width with both, march: 33.51 cm
speed with both, march: 67.59 cm/s
pressure drop: 1.35 %
precursor share of gas: 1.00 %
mean free path / radius: 0.0040
attempt rate for desorption: 1e+13 per s
barrier for 1 % loss in full-pulse time without precursor: 1.423 eV
every check passed
```
